# Photon wavevector and valley separation in silicon: a numerical check

```python
"""Photon wavevector against the valley separation in silicon.

Result under test: Q/q is near 500, where
  q = n E / (hbar c)        photon wavevector inside silicon
  Q = 0.85 (2 pi / a)       zone centre to conduction valley
E: photon energy, n: refractive index, a: cubic lattice constant.
Lengths are in nm and energies in eV unless a name says otherwise.
Material inputs are rough room-temperature values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

photon_energy = 1.1
index = 3.5
lattice = 0.543
valley_fraction = 0.85
gap = 1.12
phonon_energy = 0.058
temperature = 300.0
electron_mass = 0.92       # longitudinal, in free-electron masses
hole_mass = 0.5            # rough average, in free-electron masses
film_thickness = 220.0
index_error = 0.05
fraction_error = 0.02

hbar_c = const.hbar * const.c / const.e * 1e9
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
zone_unit = 2 * np.pi / lattice

q_vacuum = photon_energy / hbar_c
q_inside = index * q_vacuum
separation = valley_fraction * zone_unit
ratio = separation / q_inside
wavelength_vacuum = 2 * np.pi / q_vacuum
wavelength_inside = 2 * np.pi / q_inside

# Photon wavevector from numerical integration of Maxwell's equations.
omega = photon_energy * const.e / const.hbar
field_scale = 3e8          # only scales the magnetic field variable


def maxwell(x, fields):
    electric, magnetic = fields
    slope_e = -omega / field_scale * magnetic
    slope_b = (field_scale * omega * const.mu_0 * const.epsilon_0
               * index**2 * electric)
    return [slope_e * 1e-9, slope_b * 1e-9]


def electric_zero(x, fields):
    return fields[0]


wave = solve_ivp(maxwell, (0, 400), [1.0, 0.0], method="DOP853",
                 events=electric_zero, rtol=1e-10, atol=1e-12,
                 max_step=10)
zeros = wave.t_events[0]
assert len(zeros) >= 2
q_maxwell = np.pi / (zeros[1] - zeros[0])
assert abs(q_maxwell / q_inside - 1) < 1e-6

# Selection rule on a ring of cells, diagonalized in real space.
cells, points = 20, 12
size = cells * points
position = np.arange(size) / points
identity = np.eye(size)
forward = np.roll(identity, 1, axis=1)
backward = forward.T
laplacian = (forward + backward - 2 * identity) * points**2
gradient = (forward - backward) * points / 2
hamiltonian = (-0.5 * laplacian
               + np.diag(6 * np.cos(2 * np.pi * position)))
_, states = np.linalg.eigh(hamiltonian)
ring_q = 2 * np.pi / cells
driven = np.exp(1j * ring_q * position) * (gradient @ states[:, 0])
upper = states[:, cells:2 * cells]
strength = np.abs(upper.T @ driven)**2
cos_k = np.sum(upper * np.roll(upper, points, axis=0), axis=0)
matching = np.abs(cos_k - np.cos(ring_q)) < 1e-6
assert matching.sum() == 2
assert strength[matching].sum() > 1e-3 * np.vdot(driven, driven).real
forbidden = strength[~matching].sum() / strength.sum()
assert forbidden < 1e-12

# Reciprocal vectors of the fcc lattice, in units of 2 pi/a.
vectors = np.array([g for g in itertools.product(range(-4, 5), repeat=3)
                    if len({c % 2 for c in g}) == 1
                    and sum(c * c for c in g) <= 24])
equivalents = np.linalg.norm(
    vectors + np.array([valley_fraction, 0, 0]), axis=1)
assert abs(equivalents.min() - valley_fraction) < 1e-12

# Local empirical pseudopotential bands of silicon, zone centre to X.
# Form factors in rydberg for squared reciprocal lengths 3, 8 and 11.
rydberg = const.value("Rydberg constant times hc in eV")
form_factors = {3: -0.21, 8: 0.04, 11: 0.08}
difference = vectors[:, None, :] - vectors[None, :, :]
squared = np.sum(difference**2, axis=2)
structure = np.cos(np.pi / 4 * difference.sum(axis=2))
potential = np.zeros(squared.shape)
for length_squared, factor in form_factors.items():
    chosen = squared == length_squared
    potential[chosen] = factor * rydberg * structure[chosen]

scan = np.linspace(0, 1, 101)
energy_unit = kinetic * zone_unit**2
valence, conduction = [], []
for fraction in scan:
    shifted = vectors + np.array([fraction, 0, 0])
    matrix = potential + np.diag(energy_unit * np.sum(shifted**2, axis=1))
    levels = np.linalg.eigvalsh(matrix)
    valence.append(levels[3])
    conduction.append(levels[4])
valence, conduction = np.array(valence), np.array(conduction)
centre = scan[np.argmin(conduction)]
window = np.abs(scan - centre) < 0.101
curve = np.poly1d(np.polyfit(scan[window] - centre,
                             conduction[window] / energy_unit, 4))
stationary = curve.deriv().roots
stationary = stationary[np.abs(stationary.imag) < 1e-9].real
offset = stationary[np.argmin(np.abs(stationary))]
model_fraction = centre + offset
model_mass = 2 / curve.deriv(2)(offset)
model_gap = conduction.min() - valence.max()
assert np.argmax(valence) == 0
assert model_gap > 0
# The local model is approximate; these margins suit a rough estimate.
assert abs(model_fraction - valley_fraction) < 0.08
assert abs(model_mass / electron_mass - 1) < 0.25

# Wavevector spread allowed by the energy left after the transition.
excess = photon_energy + phonon_energy - gap
assert photon_energy < gap < photon_energy + phonon_energy
spread = np.sqrt((electron_mass + hole_mass) * excess / kinetic)
share = np.linspace(0, 1, 100001)
spread_scan = (np.sqrt(electron_mass * share * excess / kinetic)
               + np.sqrt(hole_mass * (1 - share) * excess / kinetic))
assert abs(spread_scan.max() / spread - 1) < 1e-6
reduced_ratio = (separation - spread) / q_inside
assert reduced_ratio > 400

# Thermal phonon number, checked by an explicit Boltzmann average.
thermal_energy = const.k * temperature / const.e
phonon_number = 1 / np.expm1(phonon_energy / thermal_energy)
quanta = np.arange(200)
weights = np.exp(-quanta * phonon_energy / thermal_energy)
assert abs((quanta * weights).sum() / weights.sum()
           - phonon_number) < 1e-12

# Other neglected effects and the final comparison.
film_spread = 2 * np.pi / film_thickness
assert film_spread < 0.01 * separation
ratio_low = ((valley_fraction - fraction_error) * zone_unit
             / ((index + index_error) * q_vacuum))
ratio_high = ((valley_fraction + fraction_error) * zone_unit
              / ((index - index_error) * q_vacuum))
ratio_from_wave = valley_fraction * 2 * (zeros[1] - zeros[0]) / lattice
assert abs(ratio_from_wave / ratio - 1) < 1e-6
assert 450 < ratio_low < ratio < ratio_high < 550
xray_energy = hbar_c * separation

print(f"photon energy: {photon_energy:.2f} eV")
print(f"refractive index, rough: {index:.2f}")
print(f"lattice constant: {lattice:.3f} nm")
print(f"valley fraction of 2 pi/a: {valley_fraction:.2f}")
print(f"hbar c: {hbar_c:.3f} eV nm")
print(f"vacuum wavelength: {wavelength_vacuum:.1f} nm")
print(f"wavelength inside silicon: {wavelength_inside:.1f} nm")
print(f"photon wavevector in vacuum: {q_vacuum:.6f} nm^-1")
print(f"photon wavevector inside: {q_inside:.5f} nm^-1")
print(f"same from Maxwell integration: {q_maxwell:.5f} nm^-1")
print(f"2 pi/a: {zone_unit:.3f} nm^-1")
print(f"valley separation: {separation:.3f} nm^-1")
print(f"valley separation: {separation * 1e7:.3e} cm^-1")
print(f"photon wavevector inside: {q_inside * 1e7:.3e} cm^-1")
print(f"ratio inside silicon: {ratio:.1f}")
print(f"ratio with vacuum wavevector: {separation / q_vacuum:.0f}")
print(f"photon share of separation: {100 / ratio:.3f} percent")
print(f"X-ray energy for full separation: {xray_energy:.0f} eV")
print(f"forbidden strength on test ring: {forbidden:.1e}")
print(f"pseudopotential valley fraction: {model_fraction:.3f}")
print(f"pseudopotential indirect gap: {model_gap:.2f} eV")
print(f"pseudopotential long mass: {model_mass:.2f} m_e")
print(f"index uncertainty taken: {index_error:.2f}")
print(f"valley fraction uncertainty taken: {fraction_error:.2f}")
print(f"ratio range: {ratio_low:.0f} to {ratio_high:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"gap, rough: {gap:.2f} eV")
print(f"phonon energy, rough: {phonon_energy:.3f} eV")
print(f"phonon/photon energy: {phonon_energy / photon_energy:.3f}")
print(f"thermal energy: {thermal_energy:.5f} eV")
print(f"thermal phonon number: {phonon_number:.3f}")
print(f"excess energy after phonon absorption: {excess:.3f} eV")
print(f"longitudinal electron mass: {electron_mass:.2f} m_e")
print(f"hole mass, rough: {hole_mass:.2f} m_e")
print(f"largest spread, isotropic parabolic hole: {spread:.3f} nm^-1")
print(f"spread/separation: {spread / separation:.3f}")
print(f"ratio after removing spread: {reduced_ratio:.0f}")
print(f"film thickness: {film_thickness:.0f} nm")
print(f"film wavevector spread: {film_spread:.4f} nm^-1")
print(f"film spread/separation: {film_spread / separation:.5f}")
print("all tests passed")
```

Running it gives:

```
photon energy: 1.10 eV
refractive index, rough: 3.50
lattice constant: 0.543 nm
valley fraction of 2 pi/a: 0.85
hbar c: 197.327 eV nm
vacuum wavelength: 1127.1 nm
wavelength inside silicon: 322.0 nm
photon wavevector in vacuum: 0.005575 nm^-1
photon wavevector inside: 0.01951 nm^-1
same from Maxwell integration: 0.01951 nm^-1
2 pi/a: 11.571 nm^-1
valley separation: 9.836 nm^-1
valley separation: 9.836e+07 cm^-1
photon wavevector inside: 1.951e+05 cm^-1
ratio inside silicon: 504.1
ratio with vacuum wavevector: 1764
photon share of separation: 0.198 percent
X-ray energy for full separation: 1941 eV
forbidden strength on test ring: 3.2e-25
pseudopotential valley fraction: 0.853
pseudopotential indirect gap: 0.82 eV
pseudopotential long mass: 0.87 m_e
index uncertainty taken: 0.05
valley fraction uncertainty taken: 0.02
ratio range: 485 to 523
temperature: 300 K
gap, rough: 1.12 eV
phonon energy, rough: 0.058 eV
phonon/photon energy: 0.053
thermal energy: 0.02585 eV
thermal phonon number: 0.119
excess energy after phonon absorption: 0.038 eV
longitudinal electron mass: 0.92 m_e
hole mass, rough: 0.50 m_e
largest spread, isotropic parabolic hole: 1.190 nm^-1
spread/separation: 0.121
ratio after removing spread: 443
film thickness: 220 nm
film wavevector spread: 0.0286 nm^-1
film spread/separation: 0.00290
all tests passed
```
